# Core-Level Shifts on Cooling: Source-Induced Photovoltage at a Fixed Schottky Barrier: verification in Python

```python
"""
Result under test: an isolated metal on an n-type semiconductor, with a FIXED
barrier B, shows in photoemission the apparent barrier
    B_app = B - V = -kT ln( exp(-B/kT) + J/(A T^2) ),
which falls on cooling because the source itself generates a photovoltage V.
Symbols: B barrier (eV), V photovoltage times elementary charge (eV),
J photogenerated hole current density into the metal (A/cm2), T temperature (K),
A Richardson constant (A/cm2/K2), N donor density (cm^-3),
F bulk Fermi level measured from the bulk conduction-band edge (eV),
U remaining band bending (eV), E00 tunnelling energy (eV).
Material parameters are rough values for n-GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q, h, hbar = const.e, const.h, const.hbar
kB = const.k / q
mass = 0.067 * const.m_e
eps_r = 12.9
eps = eps_r * const.epsilon_0
A = 4 * np.pi * q * mass * const.k**2 / h**3 * 1e-4

B = 0.80
N_light, N_heavy = 1e16, 1e18
photon_flux, photon_energy, pair_energy = 1e12, 100.0, 4.2
pairs = photon_energy / pair_energy
J = q * photon_flux * pairs
T_warm, T_cold = 300.0, 60.0

# Momentum quadrature, u = p / sqrt(2 m k T)
nodes, weights = np.polynomial.legendre.leggauss(200)
u = 4.5 * (nodes + 1)
wu = 4.5 * weights


def kinetic_current(height, T):
    """Current over a barrier top lying `height` above the Fermi level."""
    p0 = np.sqrt(2 * mass * const.k * T)
    occupation = expit(-(height / (kB * T) + u**2))
    # hemisphere integral of cos(theta) over solid angle is pi
    flow = 2 / h**3 * np.pi * p0**4 / mass * np.sum(wu * u**3 * occupation)
    return q * flow * 1e-4


def electron_density(F, T):
    p0 = np.sqrt(2 * mass * const.k * T)
    occupation = expit(F / (kB * T) - u**2)
    return 8 * np.pi / h**3 * p0**3 * np.sum(wu * u**2 * occupation) * 1e-6


def apparent_barrier(barrier, current, T):
    return -kB * T * np.log(np.exp(-barrier / (kB * T)) + current / (A * T**2))


def balanced_voltage(barrier, current, T):
    """Photovoltage from the quadrature currents, no closed form used."""
    back = kinetic_current(barrier, T)
    return brentq(lambda V: np.log(kinetic_current(barrier - V, T))
                  - np.log(back + current), 0, barrier, xtol=1e-13)


donor_binding = const.value("Rydberg constant times hc in eV") * 0.067 / eps_r**2


def bulk_fermi_level(N, T, metallic):
    def excess(F):
        ionised = N
        if not metallic:
            ionised = N / (1 + 2 * np.exp((F + donor_binding) / (kB * T)))
        return electron_density(F, T) - ionised
    return brentq(excess, -0.6, 0.3, xtol=1e-13)


def tunnel_energy(N):
    return hbar / 2 * np.sqrt(N * 1e6 / (mass * eps))


def wkb_exponent(ratio, U, N):
    root = np.sqrt(1 - ratio)
    return U / tunnel_energy(N) * (
        root - ratio * np.log((1 + root) / np.sqrt(ratio)))


def tunnel_current(V, barrier, N, F, T):
    """Net current through and over the parabolic depletion barrier."""
    U = barrier + F - V
    E = np.linspace(0, U + 40 * kB * T, 6001)
    through = np.exp(-wkb_exponent(np.clip(E / U, 1e-12, 1), U, N))
    supply = (np.logaddexp(0, (F - E) / (kB * T))
              - np.logaddexp(0, (F - V - E) / (kB * T)))
    return A * T**2 * trapezoid(through * supply, E) / (kB * T)


def tunnel_voltage(barrier, N, T, metallic):
    F = bulk_fermi_level(N, T, metallic)
    return brentq(lambda V: np.log(tunnel_current(V, barrier, N, F, T) / J),
                  1e-6, barrier + F - 1e-3, xtol=1e-10)


def depletion_width_cm(U, N):
    return np.sqrt(2 * eps * U / (q * N * 1e6)) * 100


# Emission law against momentum-space quadrature
for T in (T_warm, 150.0, T_cold):
    for height in (0.3, 0.8):
        law = A * T**2 * np.exp(-height / (kB * T))
        assert abs(kinetic_current(height, T) / law - 1) < 1e-4

# Steady state against time integration of the charging equation
charge_time = {}
for T in (T_warm, T_cold):
    F = bulk_fermi_level(N_light, T, False)
    V_formula = B - apparent_barrier(B, J, T)
    dark_flow = kinetic_current(B, T)

    def charging(t, y):
        U = max(B + F - y[0], 1e-3)
        capacitance = eps * 100 / depletion_width_cm(U, N_light) * 1e-4
        net = J - kinetic_current(B - y[0], T) + dark_flow
        return [net / capacitance]

    def ninety_percent(t, y):
        return y[0] - 0.9 * V_formula

    run = solve_ivp(charging, (0, 0.5), [0.0], method="BDF", rtol=1e-7,
                    atol=1e-9, max_step=0.01, events=ninety_percent)
    assert run.success and abs(run.y[0, -1] - V_formula) < 1e-4
    charge_time[T] = run.t_events[0][0]

# At low temperature the reading no longer depends on the true barrier
true_barriers = (0.6, 0.8, 1.0)
readings = [b - balanced_voltage(b, J, T_cold) for b in true_barriers]
assert max(readings) - min(readings) < 1e-5
assert abs(readings[1] - apparent_barrier(B, J, T_cold)) < 1e-5

# Remaining bending from bulk density and thermal velocity
F_cold = bulk_fermi_level(N_light, T_cold, False)
n_cold = electron_density(F_cold, T_cold)
velocity = np.sqrt(const.k * T_cold / (2 * np.pi * mass)) * 100
U_formula = kB * T_cold * np.log(q * n_cold * velocity / J)
U_cold = readings[1] + F_cold
assert abs(U_cold - U_formula) < 5e-4

# Tenfold flux
flux_step = (balanced_voltage(B, 10 * J, T_cold)
             - balanced_voltage(B, J, T_cold))
assert abs(flux_step - kB * T_cold * np.log(10)) < 1e-5

# Tunnelling exponent against direct integration through the barrier
for ratio in (0.05, 0.3, 0.7):
    U_test = 0.5
    width = depletion_width_cm(U_test, N_heavy) / 100
    turning = 1 - np.sqrt(ratio)
    action = quad(lambda s: np.sqrt(max(
        2 * mass * q * U_test * ((1 - s)**2 - ratio), 0)), 0, turning)[0]
    direct = 2 * width * action / hbar
    assert abs(direct / wkb_exponent(ratio, U_test, N_heavy) - 1) < 1e-5

# Light doping: the loss of photovoltage must equal that of tunnelling through
# a straight-sided barrier top with the interface field (x = depth below top)
V_thermionic = balanced_voltage(B, J, T_cold)
N_low, N_limit = 1e14, 1e10
V_low = tunnel_voltage(B, N_low, T_cold, False)
loss_low = V_thermionic - V_low
U_low = B + bulk_fermi_level(N_low, T_cold, False) - V_low
slope = 2 * U_low / (depletion_width_cm(U_low, N_low) / 100)
steepness = 4 * np.sqrt(2 * mass * q) / (3 * hbar * slope)
below_top = quad(lambda x: np.exp(x / (kB * T_cold) - steepness * x**1.5),
                 0, U_low / 2, limit=200)[0] / (kB * T_cold)
loss_straight = kB * T_cold * np.log(1 + below_top)
assert abs(loss_low - loss_straight) < 2e-4

# Vanishing doping: pure thermionic emission must return
loss_limit = V_thermionic - tunnel_voltage(B, N_limit, T_cold, False)
assert abs(loss_limit) < 5e-4

# Same barrier, two dopings, tunnelling included
V_tunnel = {}
for N, metallic in ((N_light, False), (N_heavy, True)):
    for T in (T_warm, T_cold):
        V_tunnel[N, T] = tunnel_voltage(B, N, T, metallic)
shift_light = V_tunnel[N_light, T_cold] - V_tunnel[N_light, T_warm]
shift_heavy = V_tunnel[N_heavy, T_cold] - V_tunnel[N_heavy, T_warm]
assert shift_light > 0.4
assert shift_heavy < shift_light - 0.1
tunnel_change = V_tunnel[N_light, T_cold] - V_thermionic
assert abs(tunnel_change) < 0.02

# Leak between overlayer and ground
leak_voltage = {}
for R in (1e3, 1e5, 1e7):
    leak_voltage[R] = brentq(
        lambda V: kinetic_current(B - V, T_cold)
        - kinetic_current(B, T_cold) + V / R - J, 0, B, xtol=1e-13)
assert leak_voltage[1e3] < 0.005
assert leak_voltage[1e7] > 0.95 * V_thermionic

# Crossover: dark saturation current equals photocurrent
T_cross = brentq(lambda T: np.log(kinetic_current(B, T) / J), 100, 900)
assert abs(B - apparent_barrier(B, J, T_cross)
           - kB * T_cross * np.log(2)) < 1e-4


# Sizes of neglected effects
def gap(T):
    return 1.519 - 5.405e-4 * T**2 / (T + 204)


def recombination_ratio(T, lifetime=1e-9, hole_mass=0.5):
    V = B - apparent_barrier(B, J, T)
    U = B - V + bulk_fermi_level(N_light, T, False)
    states = 2 * (2 * np.pi * const.k * T / h**2)**1.5 * 1e-6
    ni = states * (mass * hole_mass * const.m_e)**0.75 * np.exp(
        -gap(T) / (2 * kB * T))
    return (q * ni * depletion_width_cm(U, N_light) / (2 * lifetime)
            * np.exp(V / (2 * kB * T)) / J)


U_dark = B + F_cold
field_dark = 2 * U_dark / depletion_width_cm(U_dark, N_light)
image = np.sqrt(q * field_dark * 100 / (4 * np.pi * eps))
escape_depth_nm, emission_yield = 0.6, 0.1

print(f"True barrier, held fixed: {B:.2f} eV")
print(f"Light doping: {N_light:.0e} cm^-3; heavy doping: {N_heavy:.0e} cm^-3")
print(f"Effective mass: {mass/const.m_e:.3f} m_e; permittivity: {eps_r:.1f}")
print(f"Photon flux: {photon_flux:.0e} cm^-2 s^-1 at {photon_energy:.0f} eV")
print(f"Energy per pair: {pair_energy:.1f} eV; pairs per photon: {pairs:.1f}")
print(f"Photocurrent density J: {J:.2e} A/cm2")
print(f"Richardson constant: {A:.2f} A/cm2/K2")
print("Thermionic model: T, kT, J0, photovoltage, apparent barrier")
for T in (300.0, 200.0, 150.0, 100.0, 60.0):
    reading = apparent_barrier(B, J, T)
    print(f"  {T:.0f} K: {1e3*kB*T:.2f} meV, {kinetic_current(B, T):.2e} A/cm2,"
          f" {B-reading:.3f} V, {reading:.3f} eV")
cooling = (apparent_barrier(B, J, T_warm) - apparent_barrier(B, J, T_cold))
print(f"Core-level shift, 300 K to 60 K: {cooling:.3f} eV")
print(f"Crossover temperature J0 = J: {T_cross:.0f} K")
for T in (T_warm, T_cold):
    print(f"Time to 90% of photovoltage at {T:.0f} K: "
          f"{1e3*charge_time[T]:.2f} ms")
for b, reading in zip(true_barriers, readings):
    print(f"Reading at 60 K for true barrier {b:.1f} eV: {reading:.4f} eV")
print(f"Bulk electron density at 60 K: {n_cold:.2e} cm^-3")
print(f"Hydrogenic donor binding energy: {1e3*donor_binding:.2f} meV")
print(f"Bulk Fermi level from band edge at 60 K: {1e3*F_cold:.1f} meV")
print(f"Emission velocity at 60 K: {velocity:.2e} cm/s")
print(f"Band bending at 60 K, dark: {U_dark:.3f} eV; lit: {U_cold:.3f} eV")
print(f"Lit band bending from density formula: {U_formula:.3f} eV")
print(f"Shift for tenfold flux at 60 K: {1e3*flux_step:.1f} meV")
for R, V in leak_voltage.items():
    print(f"Photovoltage at 60 K with leak {R:.0e} ohm cm2: {V:.4f} V")
print(f"Tunnelling loss of V at 60 K, {N_low:.0e} cm^-3: {1e3*loss_low:.2f} meV;"
      f" straight-sided top: {1e3*loss_straight:.2f} meV")
print(f"Tunnelling loss of V at 60 K, {N_limit:.0e} cm^-3: "
      f"{1e3*loss_limit:.2f} meV")
print("With tunnelling: doping, E00, V at 300 K, V at 60 K, cooling shift")
for N, shift in ((N_light, shift_light), (N_heavy, shift_heavy)):
    print(f"  {N:.0e} cm^-3: {1e3*tunnel_energy(N):.2f} meV,"
          f" {V_tunnel[N, T_warm]:.3f} V, {V_tunnel[N, T_cold]:.3f} V,"
          f" {shift:.3f} eV")
F_heavy = bulk_fermi_level(N_heavy, T_cold, True)
print(f"Heavy-doping Fermi level above band edge, 60 K: {1e3*F_heavy:.1f} meV")
print("Neglected effects, light doping:")
print(f"  tunnelling change of V at 60 K: {1e3*tunnel_change:.1f} meV")
print(f"  gap increase, 300 K to 60 K: {1e3*(gap(60)-gap(300)):.0f} meV")
print(f"  dark interface field at 60 K: {field_dark*1e-6:.3f} MV/cm")
print(f"  image-force lowering in that field: {1e3*image:.0f} meV")
print(f"  bending within {escape_depth_nm} nm escape depth: "
      f"{1e3*field_dark*escape_depth_nm*1e-7:.1f} meV")
print(f"  depletion width at 60 K, dark: "
      f"{1e7*depletion_width_cm(U_dark, N_light):.0f} nm; lit: "
      f"{1e7*depletion_width_cm(U_cold, N_light):.0f} nm")
print(f"  emitted current / J at yield {emission_yield}: "
      f"{100*emission_yield/pairs:.2f} %")
for T in (T_warm, T_cold):
    print(f"  upper bound on recombination current / J at {T:.0f} K, 1 ns lifetime: "
          f"{recombination_ratio(T):.1e}")
print("every check passed")
```

Printed output:

```
True barrier, held fixed: 0.80 eV
Light doping: 1e+16 cm^-3; heavy doping: 1e+18 cm^-3
Effective mass: 0.067 m_e; permittivity: 12.9
Photon flux: 1e+12 cm^-2 s^-1 at 100 eV
Energy per pair: 4.2 eV; pairs per photon: 23.8
Photocurrent density J: 3.81e-06 A/cm2
Richardson constant: 8.05 A/cm2/K2
Thermionic model: T, kT, J0, photovoltage, apparent barrier
  300 K: 25.85 meV, 2.63e-08 A/cm2, 0.129 V, 0.671 eV
  200 K: 17.23 meV, 2.23e-15 A/cm2, 0.366 V, 0.434 eV
  150 K: 12.93 meV, 2.39e-22 A/cm2, 0.482 V, 0.318 eV
  100 K: 8.62 meV, 3.87e-36 A/cm2, 0.595 V, 0.205 eV
  60 K: 5.17 meV, 1.84e-63 A/cm2, 0.682 V, 0.118 eV
Core-level shift, 300 K to 60 K: 0.554 eV
Crossover temperature J0 = J: 353 K
Time to 90% of photovoltage at 300 K: 1.38 ms
Time to 90% of photovoltage at 60 K: 7.44 ms
Reading at 60 K for true barrier 0.6 eV: 0.1176 eV
Reading at 60 K for true barrier 0.8 eV: 0.1176 eV
Reading at 60 K for true barrier 1.0 eV: 0.1176 eV
Bulk electron density at 60 K: 5.42e+15 cm^-3
Hydrogenic donor binding energy: 5.48 meV
Bulk Fermi level from band edge at 60 K: -9.9 meV
Emission velocity at 60 K: 4.65e+06 cm/s
Band bending at 60 K, dark: 0.790 eV; lit: 0.108 eV
Lit band bending from density formula: 0.107 eV
Shift for tenfold flux at 60 K: 11.9 meV
Photovoltage at 60 K with leak 1e+03 ohm cm2: 0.0038 V
Photovoltage at 60 K with leak 1e+05 ohm cm2: 0.3815 V
Photovoltage at 60 K with leak 1e+07 ohm cm2: 0.6823 V
Tunnelling loss of V at 60 K, 1e+14 cm^-3: 1.95 meV; straight-sided top: 1.96 meV
Tunnelling loss of V at 60 K, 1e+10 cm^-3: 0.06 meV
With tunnelling: doping, E00, V at 300 K, V at 60 K, cooling shift
  1e+16 cm^-3: 2.00 meV, 0.111 V, 0.667 V, 0.557 eV
  1e+18 cm^-3: 19.97 meV, 0.002 V, 0.235 V, 0.234 eV
Heavy-doping Fermi level above band edge, 60 K: 54.0 meV
Neglected effects, light doping:
  tunnelling change of V at 60 K: -14.9 meV
  gap increase, 300 K to 60 K: 89 meV
  dark interface field at 60 K: 0.047 MV/cm
  image-force lowering in that field: 23 meV
  bending within 0.6 nm escape depth: 2.8 meV
  depletion width at 60 K, dark: 336 nm; lit: 124 nm
  emitted current / J at yield 0.1: 0.42 %
  upper bound on recombination current / J at 300 K, 1 ns lifetime: 1.6e-02
  upper bound on recombination current / J at 60 K, 1 ns lifetime: 6.8e-28
every check passed
```
